# One-third-voltage biasing squares the Merz-law disturb ratio in ferroelectric crosspoint arrays: verification in Python

```python
# Result under test: if a ferroelectric cell switches in the Merz time
#     t(E) = t0 * exp(Ea / E)
# and disturb pulses add up without recovery, then the ratio
# (disturb time)/(write time) at one-third voltage is the square of the
# ratio at half voltage:  R3 = R2**2,  with R2 = exp(Ea / E_write).
# E: field, Ea: activation field (both MV/cm), t0: time prefactor (s),
# f: switched fraction of a cell, n: number of rows and of columns.
# Material parameters are rough, in the regime of a hafnium-zirconium
# oxide ferroelectric film.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import linprog
from scipy.stats import norm

thickness_nm = 10.0
write_voltage = 3.0
activation_field = 18.0
t0 = 0.2e-9
n = 64
# 1 V/nm = 10 MV/cm
write_field = 10.0 * write_voltage / thickness_nm


def merz_time(field, ea=activation_field):
    return t0 * np.exp(ea / field)


def victim_voltages(v, other_rows, other_columns):
    """Voltages on: selected row, selected column, all remaining cells."""
    return np.array([v - other_columns, other_rows,
                     other_rows - other_columns])


half_cells = victim_voltages(write_voltage, write_voltage / 2,
                             write_voltage / 2)
third_cells = victim_voltages(write_voltage, write_voltage / 3,
                              2 * write_voltage / 3)
half_field = 10 * np.max(np.abs(half_cells)) / thickness_nm
third_field = 10 * np.max(np.abs(third_cells)) / thickness_nm

# Minimax bias: minimise s with every unselected |voltage| <= s.
# This minimises the peak disturb voltage, not the damage per sweep.
# Unknowns: potential of other rows, of other columns, and s.
optimum = linprog(
    [0, 0, 1],
    A_ub=[[0, -1, -1], [0, 1, -1], [1, 0, -1], [-1, 0, -1],
          [1, -1, -1], [-1, 1, -1]],
    b_ub=[-write_voltage, write_voltage, 0, 0, 0, 0],
    bounds=[(None, None), (None, None), (0, None)])
assert optimum.success
assert np.allclose(optimum.x, [write_voltage / 3, 2 * write_voltage / 3,
                               write_voltage / 3], atol=1e-7)

# Closed formulas for the ratios, and times from the Merz law.
R2 = np.exp(activation_field / write_field)
R3 = R2**2
t_write = merz_time(write_field)
t_half = merz_time(half_field)
t_third = merz_time(third_field)
assert np.isclose(t_half / t_write, R2, rtol=1e-10)
assert np.isclose(t_third / t_write, R3, rtol=1e-10)


# Pulse-by-pulse switching with an autocatalytic growth law.
def growth(f):
    return (f + 0.1) * (1.0 - f)


def simulated_write_time(f_write):
    """Time at full voltage for f to rise from 0 to f_write."""
    def reached(s, y):
        return y[0] - f_write
    reached.terminal = True
    run = solve_ivp(lambda s, y: [growth(y[0])], (0, 20), [0.0],
                    method="DOP853", events=reached, rtol=1e-11,
                    atol=1e-13, max_step=0.05)
    return run.t_events[0][0] * merz_time(write_field)


def pulse_train(pulse, field, f_disturb, loss=0.0, limit=1000000):
    """Apply pulses until f_disturb; loss = fraction of f lost per gap."""
    h = float(pulse / merz_time(field))
    f = 0.0
    for count in range(1, limit + 1):
        k1 = growth(f)
        k2 = growth(f + 0.5 * h * k1)
        k3 = growth(f + 0.5 * h * k2)
        k4 = growth(f + h * k3)
        f += h * (k1 + 2 * k2 + 2 * k3 + k4) / 6
        if f >= f_disturb:
            return count, f
        f *= 1.0 - loss
    return None, f


def agrees(count, predicted):
    # a count is the prediction rounded up, plus integration error
    return abs(count - predicted) <= 1.0 + 1e-6 * predicted


pulse_equal = simulated_write_time(0.5)
count_half, _ = pulse_train(pulse_equal, half_field, 0.5)
count_third, _ = pulse_train(pulse_equal, third_field, 0.5)
assert agrees(count_half, R2)
assert agrees(count_third, R3)

# Unequal criteria: write to 90 %, call 10 % a disturb.
criterion_ratio = (quad(lambda f: 1 / growth(f), 0, 0.1)[0]
                   / quad(lambda f: 1 / growth(f), 0, 0.9)[0])
pulse_strict = simulated_write_time(0.9)
strict_half, _ = pulse_train(pulse_strict, half_field, 0.1)
strict_third, _ = pulse_train(pulse_strict, third_field, 0.1)
assert agrees(strict_half, criterion_ratio * R2)
assert agrees(strict_third, criterion_ratio * R3)

# Recovery between pulses removes the cumulative condition.
gap_loss = 1e-4
loss_half, _ = pulse_train(pulse_equal, half_field, 0.5, gap_loss)
loss_limit = int(2 * R3)
loss_third, f_stalled = pulse_train(pulse_equal, third_field, 0.5,
                                    gap_loss, loss_limit)
assert loss_half is not None and loss_half < 1.1 * R2
assert loss_third is None and f_stalled < 0.05


# Other exponents: t = t0 exp((Eb/E)**mu), same write time for each mu.
def log_ratio_quotient(mu):
    eb = write_field * np.log(t_write / t0)**(1 / mu)
    log_t = [(eb / e)**mu for e in (write_field, half_field, third_field)]
    return ((log_t[2] - log_t[0]) / (log_t[1] - log_t[0]),
            log_t[1] - log_t[0], log_t[2] - log_t[0])


for mu in (0.5, 1.0, 1.5, 2.0):
    quotient = log_ratio_quotient(mu)[0]
    assert np.isclose(quotient, (3**mu - 1) / (2**mu - 1), rtol=1e-10)
    assert np.sign(round(quotient - 2, 9)) == np.sign(mu - 1)
square_law = log_ratio_quotient(2.0)


# Exposures of one victim while every other cell is written once,
# with the data polarity that harms the victim each time.
def count_exposures(other_rows, other_columns):
    victim_row, victim_column, hits = 5, 9, 0
    for row in range(n):
        for column in range(n):
            if (row, column) == (victim_row, victim_column):
                continue
            top = write_voltage if row == victim_row else other_rows
            bottom = 0.0 if column == victim_column else other_columns
            hits += abs(top - bottom) > 1e-9
    return hits


hits_half = count_exposures(write_voltage / 2, write_voltage / 2)
hits_third = count_exposures(write_voltage / 3, 2 * write_voltage / 3)
assert hits_half == 2 * (n - 1) and hits_third == n**2 - 1
sweeps_half = R2 / hits_half
sweeps_third = R3 / hits_third
sweep_gain = sweeps_third / sweeps_half
assert np.isclose(sweep_gain, 2 * R2 / (n + 1), rtol=1e-10)


# Neglected effects: pulses tolerated when write and disturb differ.
def tolerated(ea_disturb, ea_write, bias=0.0):
    pulse = merz_time(write_field - bias, ea_write)
    return [merz_time(e + bias, ea_disturb) / pulse
            for e in (half_field, third_field)]


spread = 0.08
ea_easy = activation_field * (1 + spread * norm.ppf(0.1))
ea_hard = activation_field * (1 + spread * norm.ppf(0.9))
spread_pulses = tolerated(ea_easy, ea_hard)
rng = np.random.default_rng(7)
regions = activation_field * (1 + spread * rng.standard_normal(400000))
sampled_write = np.quantile(merz_time(write_field, regions), 0.9)
for e, expected in zip((half_field, third_field), spread_pulses):
    sampled = np.quantile(merz_time(e, regions), 0.1) / sampled_write
    # sampling error of the two quantiles is below one per cent
    assert abs(sampled / expected - 1) < 0.03

built_in = 0.1
bias_pulses = tolerated(activation_field, activation_field, built_in)
T_ref, T_hot = 300.0, const.convert_temperature(85.0, "C", "K")
hot_factor = T_ref / T_hot
hot_pulses = tolerated(activation_field * hot_factor, activation_field)
corner_pulses = tolerated(ea_easy * hot_factor, ea_hard, built_in)

# Thermally assisted tunnelling through an ideal triangular barrier.
barrier_eV, mass_ratio = 2.0, 0.3
q, hbar, me = const.e, const.hbar, const.m_e
field_SI = write_field * 1e8
kT = const.k * T_ref
mass = mass_ratio * me


def tunnel_integrand(energy_eV):
    action = (4 * np.sqrt(2 * mass) * ((barrier_eV - energy_eV) * q)**1.5
              / (3 * hbar * q * field_SI))
    return np.exp(-action) * np.logaddexp(0, -energy_eV * q / kT)


tunnel_integral = quad(tunnel_integrand, -1.0, 1.5, points=[0.0],
                       epsabs=0, epsrel=1e-8, limit=300)[0]
J = q * me * kT / (2 * np.pi**2 * hbar**3) * tunnel_integral * q
phi = barrier_eV * q
decay = hbar * q * field_SI / (2 * np.sqrt(2 * mass * phi))
cold = (q**3 * field_SI**2 * me / (16 * np.pi**2 * hbar * mass * phi)
        * np.exp(-4 * np.sqrt(2 * mass) * phi**1.5
                 / (3 * hbar * q * field_SI)))
angle = np.pi * kT / decay
# the closed form linearises the exponent, hence the loose tolerance
assert abs(J / (cold * angle / np.sin(angle)) - 1) < 0.15
switched_charge = 40.0                       # uC/cm2, twice remanence
leak_fraction = J * t_write * 100 / switched_charge

# Line charging and resistive drop.
cell_side_nm, permittivity, segment_ohm = 100.0, 30.0, 5.0
area = (cell_side_nm * 1e-9)**2
cell_C = permittivity * const.epsilon_0 * area / (thickness_nm * 1e-9)
line_R = n * segment_ohm
line_RC = line_R * n * cell_C
drop = line_R * switched_charge * 1e-2 * area / t_write
breakdown_field = 4.0
assert line_RC < 0.01 * t_write and drop < 0.001 * write_voltage

print(f"Film thickness: {thickness_nm:.0f} nm; write: {write_voltage:.0f} V")
print(f"Activation field: {activation_field:.0f} MV/cm; t0: {t0*1e9:.1f} ns")
print(f"Write field: {write_field:.2f} MV/cm")
print(f"Half, third field: {half_field:.2f}, {third_field:.2f} MV/cm")
print("Half bias, cell voltages (V):", np.round(half_cells, 3))
print("Third bias, cell voltages (V):", np.round(third_cells, 3))
print("Minimax rows, columns, largest disturb (V):", np.round(optimum.x, 3))
print(f"Ea/E at write: {activation_field/write_field:.3f}")
print(f"Write time: {t_write*1e9:.2f} ns")
print(f"Half-voltage disturb time: {t_half*1e6:.2f} us")
print(f"Third-voltage disturb time: {t_third*1e3:.2f} ms")
print(f"Ratio R2 (half): {R2:.2f}")
print(f"Ratio R3 (third): {R3:.5g}")
print(f"Simulated pulses, half and third: {count_half}, {count_third}")
print(f"Criterion ratio c (10 % against 90 %): {criterion_ratio:.4f}")
print(f"Pulses with these criteria: {strict_half}, {strict_third}")
print(f"Loss of switched fraction per gap: {gap_loss:.0e}")
print(f"With loss, half-voltage pulses: {loss_half}")
print(f"With loss, third: f = {f_stalled:.4f} after {loss_limit} pulses")
print(f"Squared exponent: ln R3/ln R2 = {square_law[0]:.4f}")
print(f"Squared exponent: ln R2, ln R3 = {square_law[1]:.1f}, "
      f"{square_law[2]:.1f}")
print(f"Array: {n} x {n} cells")
print(f"Harmful pulses per sweep, half, third: {hits_half}, {hits_third}")
print(f"Sweeps survived, half, third: {sweeps_half:.2f}, {sweeps_third:.2f}")
print(f"Gain in sweeps: {sweep_gain:.2f}; break-even R2: {(n+1)/2:.1f}")
print(f"Relative spread of Ea (standard deviation): {spread:.2f}")
print(f"Ea at 10 % and 90 %: {ea_easy:.2f}, {ea_hard:.2f} MV/cm")
print("Pulses tolerated below: half voltage, third voltage")
print(f"  spread of Ea: {spread_pulses[0]:.1f}, {spread_pulses[1]:.4g}")
print(f"  built-in field {built_in:.1f} MV/cm: {bias_pulses[0]:.1f}, "
      f"{bias_pulses[1]:.4g}")
print(f"  at {T_hot:.2f} K, pulse set at {T_ref:.0f} K: "
      f"{hot_pulses[0]:.1f}, {hot_pulses[1]:.4g}")
print(f"  all three: {corner_pulses[0]:.2f}, {corner_pulses[1]:.1f}")
print(f"Rough breakdown field: {breakdown_field:.1f} MV/cm")
print(f"Write field / breakdown field: {write_field/breakdown_field:.2f}")
print(f"Barrier: {barrier_eV:.1f} eV; mass: {mass_ratio:.1f} electron masses")
print(f"Tunnel current density at write: {J*1e-4:.2e} A/cm2")
print(f"Switched charge: {switched_charge:.0f} uC/cm2")
print(f"Tunnelled / switched charge per write: {leak_fraction:.1e}")
print(f"Cell side: {cell_side_nm:.0f} nm; permittivity: {permittivity:.0f}")
print(f"Line resistance per cell: {segment_ohm:.0f} ohm")
print(f"Line RC time without driver: {line_RC*1e12:.2f} ps")
print(f"Mean switching-current drop, one line: {drop*1e6:.1f} uV")
print("checks complete")
```

Printed output:

```
Film thickness: 10 nm; write: 3 V
Activation field: 18 MV/cm; t0: 0.2 ns
Write field: 3.00 MV/cm
Half, third field: 1.50, 1.00 MV/cm
Half bias, cell voltages (V): [1.5 1.5 0. ]
Third bias, cell voltages (V): [ 1.  1. -1.]
Minimax rows, columns, largest disturb (V): [1. 2. 1.]
Ea/E at write: 6.000
Write time: 80.69 ns
Half-voltage disturb time: 32.55 us
Third-voltage disturb time: 13.13 ms
Ratio R2 (half): 403.43
Ratio R3 (third): 1.6275e+05
Simulated pulses, half and third: 404, 162755
Criterion ratio c (10 % against 90 %): 0.1734
Pulses with these criteria: 70, 28221
Loss of switched fraction per gap: 1e-04
With loss, half-voltage pulses: 410
With loss, third: f = 0.0158 after 325509 pulses
Squared exponent: ln R3/ln R2 = 2.6667
Squared exponent: ln R2, ln R3 = 18.0, 48.0
Array: 64 x 64 cells
Harmful pulses per sweep, half, third: 126, 4095
Sweeps survived, half, third: 3.20, 39.74
Gain in sweeps: 12.41; break-even R2: 32.5
Relative spread of Ea (standard deviation): 0.08
Ea at 10 % and 90 %: 16.15, 19.85 MV/cm
Pulses tolerated below: half voltage, third voltage
  spread of Ea: 63.7, 1.39e+04
  built-in field 0.1 MV/cm: 155.0, 2.576e+04
  at 358.15 K, pulse set at 300 K: 57.5, 8756
  all three: 5.02, 234.7
Rough breakdown field: 4.0 MV/cm
Write field / breakdown field: 0.75
Barrier: 2.0 eV; mass: 0.3 electron masses
Tunnel current density at write: 2.75e-08 A/cm2
Switched charge: 40 uC/cm2
Tunnelled / switched charge per write: 5.5e-11
Cell side: 100 nm; permittivity: 30
Line resistance per cell: 5 ohm
Line RC time without driver: 5.44 ps
Mean switching-current drop, one line: 15.9 uV
checks complete
```
